# Solution key: minority holes in a degenerate n-type semiconductor

## Problem and conventions

A crystal is modelled as equal, independent cells. Each cell has two spin-resolved one-electron states: a conduction state at energy $E_c$ and a valence state at $E_v=E_c-E_g$. Electrons do not interact, and all cells share the temperature $T$ and the Fermi level $E_F$. There are $N$ cells per unit volume. Ionised donors balance the charge and fix the electron density $n$ in the conduction states.

Data: $T$ = 300 K and $n$ = 10²⁰ cm$^{-3}$. The gap is $E_g$ = 1.12 eV, the compiled value for silicon at 300 K (Wing 2021), and it is held fixed when donors are added. The cell density $N$ = 1.5 × 10²⁰ cm$^{-3}$ is an assumed parameter.

Define

$$\eta_n=\frac{E_F-E_c}{kT},\qquad \eta_p=\frac{E_v-E_F}{kT},\qquad b=e^{-E_g/kT},$$

so that $\eta_n+\eta_p=-E_g/kT$. The fillings are $u_n=n/N$ and $u_p=p/N$, where $p$ is the density of empty valence states. The degeneracy factors $\gamma$ and the activity coefficient $f$ are defined by

$$n=N e^{\eta_n}\gamma_n,\qquad p=N e^{\eta_p}\gamma_p,\qquad f=\frac{1}{\gamma_n}.$$

Tasks: (a) find the fillings; (b) find $\gamma_n$ and the series of $\ln f$; (c) find the product $np$ and the hole density; (d) find the Einstein factor; (e) compare with the general statement and with parabolic bands.

## (a) Fillings from four microstates (4 marks)

Let $z=e^{\eta_n}$. An electron in the conduction state contributes a factor $z$ to the grand canonical weight. One in the valence state contributes $e^{(E_F-E_v)/kT}=z/b$.

| Conduction state | Valence state | Weight |
|---|---|---|
| empty | empty | $1$ |
| filled | empty | $z$ |
| empty | filled | $z/b$ |
| filled | filled | $z^2/b$ |

The sum of the weights factorises:

$$\Xi=(1+z)\left(1+\frac{z}{b}\right).$$

The conduction state is filled in the second and fourth rows. The valence state is empty in the first and second. Hence

$$u_n=\frac{z+z^2/b}{\Xi}=\frac{z}{1+z},\qquad u_p=\frac{1+z}{\Xi}=\frac{b}{b+z}.$$

## (b) Degeneracy factor and activity coefficient (4 marks)

Dividing $u_n$ by $z$ gives

$$\gamma_n=\frac{1}{1+z}=1-u_n,\qquad f=\frac{1}{1-u_n}.$$

Since $z>0$, $\gamma_n<1$. The logarithm of the definition reads $\eta_n=\ln u_n+\ln f$, and for $0\le u_n<1$

$$\ln f=-\ln(1-u_n)=\sum_{m=1}^{\infty}\frac{u_n^m}{m}.$$

The coefficients of the cell are therefore $A_m=1/m$.

With the data, $u_n$ = 0.667, $\gamma_n$ = 0.333 and $f$ = 3.00. The reduced Fermi level is $\eta_n=\ln[u_n/(1-u_n)]$ = 0.693, which places $E_F$ 17.9 meV above the conduction level.

## (c) Density product and minority holes (4 marks)

For holes, $e^{\eta_p}=b/z$, so

$$\gamma_p=\frac{u_p z}{b}=\frac{z}{b+z}=1-u_p.$$

Multiplying the two definitions removes the Fermi level:

$$np=N^2e^{\eta_n+\eta_p}\gamma_n\gamma_p=n_i^2\gamma_n\gamma_p,\qquad n_i^2\equiv N^2b.$$

Here $n_i$ is the reference density formed from the Boltzmann expressions. The density at which $n=p$ follows from $z=\sqrt b$ and equals $N\sqrt b/(1+\sqrt b)$, which is below $n_i$.

To obtain $p$ in closed form, write the product as

$$\frac{u_p}{1-u_p}=r,\qquad r=b\,\frac{1-u_n}{u_n},\qquad\text{so}\qquad p=\frac{N r}{1+r}.$$

The numbers are $E_g/kT$ = 43.3, $n_i$ = 5.87 × 10¹⁰ cm$^{-3}$ and

**$p$ = 11.5 cm$^{-3}$ in the two-state model.**

Setting both degeneracy factors to one would give $n_i^2/n$ = 34.4 cm$^{-3}$. This is too large by the factor $1/(\gamma_n\gamma_p)$ = 3.00. At fixed $n$, the limited filling of the conduction state raises $E_F$, and the raised Fermi level leaves fewer valence states empty.

## (d) Einstein factor (3 marks)

Let electrons move between cells with mobility $\mu_n$ and diffusion coefficient $D_n$, with transfer so weak that the fillings of part (a) remain valid. Let the electrostatic potential $\varphi$ vary slowly, so that these fillings hold locally, and let $N$ be uniform. In equilibrium $E_F$ is constant and $E_c=\text{const}-q\varphi$. With the field $\mathcal E=-d\varphi/dx$,

$$\frac{d\eta_n}{dx}=-\frac{q\mathcal E}{kT}.$$

The electron current vanishes:

$$0=q\mu_n n\mathcal E+qD_n\frac{dn}{dx}
=q\mathcal E\left(\mu_n n-\frac{qD_n}{kT}\frac{dn}{d\eta_n}\right).$$

For $\mathcal E\ne0$ this gives

$$\frac{qD_n}{\mu_n kT}=\frac{d\eta_n}{d\ln n}=1+\frac{d\ln f}{d\ln n}.$$

The last step uses $\eta_n=\ln u_n+\ln f$ at constant $N$. For the cell,

$$1+\frac{d\ln f}{d\ln n}=1+\frac{u_n}{1-u_n}=\frac{1}{1-u_n}=f.$$

The factor is 3.00, and $D_n/\mu_n$ is 77.6 mV.

**Check by fluctuations.** The occupation of a state is 0 or 1, so its square equals itself and its variance is $u_n-u_n^2$. Differentiation gives $du_n/d\eta_n=u_n(1-u_n)$, the same quantity. Mean divided by variance is $1/(1-u_n)$, in agreement with the Einstein factor.

## (e) Comparison with the general statement (5 marks)

**Any density of states.** Let independent electrons have a density of states $g(E)\ge0$ per volume and energy, with finite integrals below. Define

$$N_c=\int g(E)\,e^{-(E-E_c)/kT}\,dE,\qquad n=N_c e^{\eta_n}\gamma_n,\qquad u=\frac{n}{N_c}.$$

With $w=e^{(E_F-E)/kT}$, the Fermi occupation is $w/(1+w)<w$. Integration gives $\gamma_n<1$. Moreover, $dn/d\eta_n$ contains the integrand $g\,w/(1+w)^2$, which does not exceed the integrand $g\,w/(1+w)$ of $n$. The Einstein factor $n/(dn/d\eta_n)$ is therefore at least one.

The same definitions for holes, with $N_v$ in place of $N_c$, give

$$np=n_i^2\gamma_n\gamma_p,\qquad n_i^2=N_cN_ve^{-E_g/kT}.$$

The cell is the case in which all $N$ conduction states per volume lie at $E_c$, so its $N_c$ equals $N$.

**Parabolic bands.** Here $g\propto(E-E_c)^{1/2}$ above $E_c$, and

$$u=F_{1/2}(\eta_n)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt x\,dx}{1+e^{x-\eta_n}},\qquad \gamma_n=F_{1/2}(\eta_n)e^{-\eta_n}.$$

For $z<1$, expanding the occupation in powers of $z$ and integrating gives the case $j=1/2$ of

$$F_j=\sum_{k=1}^{\infty}(-1)^{k+1}\frac{z^k}{k^{\,j+1}}.$$

The cell is the case $j=-1$, where the sum is $z/(1+z)$. Both series can be inverted together. With $c_k=k^{-(j+1)}$,

$$u=z-c_2z^2+c_3z^3-\dots,\qquad z=u+c_2u^2+(2c_2^2-c_3)u^3+\dots$$

Because $f=z/u$, its logarithm is

$$\ln f=A_1u+A_2u^2+\dots,\qquad A_1=c_2,\qquad A_2=\tfrac32c_2^2-c_3.$$

For $j=-1$ this returns $A_1=1$ and $A_2=1/2$, as in part (b). For $j=1/2$,

$$A_1=\frac{1}{\sqrt8},\qquad A_2=\frac{3}{16}-\frac{\sqrt3}{9},$$

or 0.3536 and −0.004950.

**Numbers for parabolic bands.** Take the same $T$, $n$ and $E_g$, with the assumed effective densities of states $N_c$ = 3 × 10¹⁹ cm$^{-3}$ and $N_v$ = 2 × 10¹⁹ cm$^{-3}$. Solving $F_{1/2}(\eta_n)=n/N_c$ numerically gives $\eta_n$ = 2.33. The resulting $\ln f=\eta_n-\ln u$ is 1.129, while the two-term sum $A_1u+A_2u^2$ gives 1.124.

The Einstein factor follows from $dF_{1/2}/d\eta=F_{-1/2}$:

$$1+\frac{d\ln f}{d\ln n}=\frac{F_{1/2}(\eta_n)}{F_{-1/2}(\eta_n)}.$$

For the holes, let $w_p=e^{\eta_p-x}$ with $x\ge0$ the reduced hole energy. The difference between Boltzmann and Fermi occupation is $w_p^2/(1+w_p)<w_p e^{\eta_p}$. After integration, $1-\gamma_p<e^{\eta_p}$, and this bound is 1.49 × 10⁻²⁰. Hence $p=n_i^2\gamma_n/n$ to the figures shown.

| Quantity | Two-state cell | Parabolic bands |
|---|---|---|
| $u=n/N$ or $n/N_c$ | 0.667 | 3.33 |
| $\eta_n$ | 0.693 | 2.33 |
| $\gamma_n$ | 0.333 | 0.324 |
| $f$ | 3.00 | 3.09 |
| Einstein factor | 3.00 | 2.08 |
| $n_i$ (cm$^{-3}$) | 5.87 × 10¹⁰ | 9.58 × 10⁹ |
| $n_i^2/n$ (cm$^{-3}$) | 34.4 | 0.918 |
| $p$ (cm$^{-3}$) | 11.5 | 0.297 |

For the assumed state densities, the two values of $\gamma_n$ differ by less than 5 percent, yet the Einstein factor of the cell is larger. The density product depends on the value of $f$, whereas the Einstein factor depends on its slope.

**Result.** Both models obey the same relations:

$$n=N_ce^{\eta_n}\gamma_n,\qquad \gamma_n=\frac1f<1,\qquad np=n_i^2\gamma_n\gamma_p,\qquad \frac{qD_n}{\mu_nkT}=1+\frac{d\ln f}{d\ln n}.$$

The density of states enters through $N_c$, $N_v$ and the functions $\gamma_n$ and $\gamma_p$. In the cell these functions reduce to $1-u_n$ and $1-u_p$, the fractions of conduction states without an electron and of valence states without a hole.